# Steady Acid Transport Through a Resist Film with Exponential Diffusivity: test program

```python
"""Steady diffusion through a film with D(c) = D0*exp(b*c).

Result under test: with fixed face concentrations and no reaction,
exp(b*c) is linear in position x, while c is not (b != 0, unequal faces).
Symbols: c acid concentration (nm^-3), x position (nm), L thickness (nm),
D0 diffusivity at c=0 (nm^2/s), b sensitivity (nm^3), J flux (nm^-2 s^-1).
The numerical solutions use the original equation in c, not the transform.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, solve_bvp, solve_ivp

L = 20.0
D0 = 1.0
b = 10.0
c_left, c_right = 0.20, 0.05
bake_time = 60.0
temperature = 373.0

# Rough sizes used only to estimate neglected effects.
reservoir_thickness = 100.0   # nm, each well-mixed outer layer
loss_rate = 0.002             # 1/s, first-order acid loss
deprotection_rate = 0.25      # nm^3/s
deprotection_sensitivity = 1.0  # ln(D) change at full deprotection
activation_energy = 1.0       # eV


def formula_profile(x, sensitivity=b):
    u_left = np.exp(sensitivity * c_left)
    u_right = np.exp(sensitivity * c_right)
    return np.log(u_left + (u_right - u_left) * x / L) / sensitivity


def formula_flux(sensitivity=b):
    difference = np.exp(sensitivity * c_left) - np.exp(sensitivity * c_right)
    return D0 * difference / (sensitivity * L)


def solve_steady(diffusivity, loss=0.0):
    """Solve c' = -J/D(c), J' = -loss*c with fixed faces."""
    mesh = np.linspace(0.0, L, 101)
    guess_c = c_left + (c_right - c_left) * mesh / L
    guess_J = diffusivity(0.5 * (c_left + c_right)) * (c_left - c_right) / L

    def equations(x, y):
        return np.vstack((-y[1] / diffusivity(y[0]), -loss * y[0]))

    def faces(ya, yb):
        return np.array([ya[0] - c_left, yb[0] - c_right])

    guess = np.vstack((guess_c, np.full_like(mesh, guess_J)))
    answer = solve_bvp(equations, faces, mesh, guess, tol=1e-8, max_nodes=20000)
    assert answer.success, answer.message
    return answer.sol


def chord_gap(values):
    """Greatest departure from the end-to-end line, as a fraction of span."""
    line = np.linspace(values[0], values[-1], len(values))
    return np.max(np.abs(values - line)) / abs(values[-1] - values[0])


def exponential_D(c):
    return D0 * np.exp(b * c)


x = np.linspace(0.0, L, 2001)
ideal = formula_profile(x)
J = formula_flux()

# Symbolic identity for an arbitrary smooth profile.
xs, bs, Ds = sp.symbols("x b D", nonzero=True)
cs = sp.Function("c")(xs)
original = sp.diff(Ds * sp.exp(bs * cs) * sp.diff(cs, xs), xs)
transformed = Ds / bs * sp.diff(sp.exp(bs * cs), xs, 2)
assert sp.simplify(original - transformed) == 0

# Boundary-value solution against the derived profile and flux.
numeric = solve_steady(exponential_D)
numeric_c = numeric(x)[0]
numeric_J = numeric(L / 2)[1]
profile_error = np.max(np.abs(numeric_c - ideal))
assert profile_error < 1e-7
assert abs(numeric_J / J - 1) < 1e-6
integral_D = quad(exponential_D, c_right, c_left)[0]
assert abs(integral_D / L / numeric_J - 1) < 1e-6
exp_gap = chord_gap(np.exp(b * numeric_c))
c_gap = chord_gap(numeric_c)
assert exp_gap < 1e-6 and c_gap > 0.1

# Greatest gap occurs where local D equals its concentration average.
mean_D = J * L / (c_left - c_right)
c_star = np.log(mean_D / D0) / b
u_left, u_right = np.exp(b * c_left), np.exp(b * c_right)
x_star = L * (u_left - mean_D / D0) / (u_left - u_right)
gap_star = c_star - (c_left + (c_right - c_left) * x_star / L)
straight = c_left + (c_right - c_left) * x / L
numeric_gap = numeric_c - straight
assert abs(np.max(numeric_gap) - gap_star) < 1e-6
assert abs(x[np.argmax(numeric_gap)] - x_star) < 0.03

# Opposite sign of b, and the weak-dependence limit.
negative = solve_steady(lambda c: D0 * np.exp(-b * c))(x)[0]
assert np.max(np.abs(negative - formula_profile(x, -b))) < 1e-7
assert np.all(negative[1:-1] < straight[1:-1])
assert np.all(numeric_c[1:-1] > straight[1:-1])
small_b = 0.1
weak_mid = solve_steady(lambda c: D0 * np.exp(small_b * c))(L / 2)[0]
weak_gap = weak_mid - 0.5 * (c_left + c_right)
assert abs(weak_gap / (small_b * (c_left - c_right)**2 / 8) - 1) < 2e-3

# A different diffusivity law does not make exp(b*c) linear.
other = solve_steady(lambda c: D0 * (1 + b * c))(x)[0]
other_exp_gap = chord_gap(np.exp(b * other))
other_K_gap = chord_gap(other + b * other**2 / 2)
assert other_exp_gap > 0.02 and other_K_gap < 1e-6

# Time-dependent finite-volume equation, with fixed or finite outer layers.
cells = 80
h = L / cells
nodes = np.linspace(0.0, L, cells + 1)


def transient(times, outer_thickness=None):
    start = np.full(cells + 1, c_right)
    start[0] = c_left

    def rate(t, c):
        flux = -exponential_D(0.5 * (c[1:] + c[:-1])) * np.diff(c) / h
        change = np.zeros_like(c)
        change[1:-1] = (flux[:-1] - flux[1:]) / h
        if outer_thickness is not None:
            capacity = outer_thickness + h / 2
            change[0] = -flux[0] / capacity
            change[-1] = flux[-1] / capacity
        return change

    answer = solve_ivp(rate, (0.0, times[-1]), start, method="LSODA",
                       t_eval=times, rtol=1e-8, atol=1e-11, lband=1, uband=1)
    assert answer.success, answer.message
    return answer.y.T


at_bake, later, settled = transient([bake_time, bake_time + 20, 400.0])
ideal_nodes = formula_profile(nodes)
assert np.max(np.abs(settled - ideal_nodes)) < 2e-5
time_shift = np.max(np.abs(at_bake - ideal_nodes))

# Slowest relaxation: linearized operator against observed decay.
interior = cells - 1
second_difference = (np.diag(-2 * np.ones(interior))
                     + np.diag(np.ones(interior - 1), 1)
                     + np.diag(np.ones(interior - 1), -1)) / h**2
operator = exponential_D(ideal_nodes[1:-1])[:, None] * second_difference
relaxation_time = 1 / np.min(-np.linalg.eigvals(operator).real)
decay_ratio = (np.max(np.abs(at_bake - settled))
               / np.max(np.abs(later - settled)))
observed_time = 20 / np.log(decay_ratio)
assert abs(observed_time / relaxation_time - 1) < 0.02

# Sizes of neglected effects.
finite = transient([bake_time], reservoir_thickness)[0]
finite_shift = np.max(np.abs(finite - ideal_nodes))
finite_exp_gap = chord_gap(np.exp(b * finite))
finite_c_gap = chord_gap(finite)
finite_J = (exponential_D(0.5 * (finite[1:] + finite[:-1]))
            * -np.diff(finite) / h).mean()
assert finite_exp_gap < 0.25 * finite_c_gap

lossy = solve_steady(exponential_D, loss_rate)
loss_shift = np.max(np.abs(lossy(x)[0] - ideal))
loss_J_in, loss_J_out = lossy(0.0)[1], lossy(L)[1]


def deprotected_fraction(c):
    return 1 - np.exp(-deprotection_rate * c * bake_time)


changed = solve_steady(lambda c: exponential_D(c)
                       * np.exp(deprotection_sensitivity
                                * deprotected_fraction(c)))
changed_shift = np.max(np.abs(changed(x)[0] - ideal))
changed_flux_ratio = changed(L / 2)[1] / J
k_eV = constants.k / constants.e
thermal_change = np.expm1(activation_energy / k_eV
                          * (1 / temperature - 1 / (temperature + 1)))

print(f"Film thickness L = {L:.1f} nm")
print(f"D0 = {D0:.2f} nm^2/s; b = {b:.1f} nm^3")
print(f"Face concentrations = {c_left:.3f}, {c_right:.3f} nm^-3")
print(f"Bake = {bake_time:.0f} s at {temperature:.0f} K")
print(f"exp(bc) at faces = {u_left:.4f}, {u_right:.4f} (no unit)")
print("x(nm)  exp(bc)  D(nm^2/s)  c(nm^-3)  straight c  solved c")
for position in np.linspace(0.0, L, 5):
    value = formula_profile(position)
    line = c_left + (c_right - c_left) * position / L
    print(f"{position:5.1f}  {np.exp(b * value):7.4f}  "
          f"{exponential_D(value):8.4f}  {value:8.5f}  {line:8.5f}  "
          f"{numeric(position)[0]:8.5f}")
print(f"Flux, formula = {J:.6f} nm^-2 s^-1")
print(f"Flux, solved equation = {numeric_J:.6f} nm^-2 s^-1")
print(f"Flux, formula = {J * 1e14:.3e} cm^-2 s^-1")
print(f"Concentration-average D = {mean_D:.4f} nm^2/s")
print(f"Greatest gap above straight line = {gap_star:.5f} nm^-3")
print(f"  at x = {x_star:.3f} nm, where c = {c_star:.5f} nm^-3")
print(f"Largest profile error, formula vs solver = {profile_error:.1e} nm^-3")
print(f"Chord gap / span: exp(bc) {exp_gap:.1e}, c {c_gap:.4f}")
print(f"For D0(1+bc), exp(bc) chord gap / span = {other_exp_gap:.4f}")
print(f"Slowest relaxation time = {relaxation_time:.2f} s")
print(f"Relaxation time from simulated decay = {observed_time:.2f} s")
print("NEGLECTED EFFECTS (rough input sizes)")
print(f"Finite bake: largest c shift = {time_shift:.5f} nm^-3")
print(f"Outer layers, each = {reservoir_thickness:.0f} nm, well mixed")
print(f"  faces after bake = {finite[0]:.4f}, {finite[-1]:.4f} nm^-3")
print(f"  largest c shift = {finite_shift:.5f} nm^-3")
print(f"  mean flux / ideal flux = {finite_J / J:.4f}")
print(f"  chord gap / span: exp(bc) {finite_exp_gap:.4f}, c {finite_c_gap:.4f}")
print(f"Acid loss rate = {loss_rate:.4f} s^-1")
print(f"  largest c shift = {loss_shift:.5f} nm^-3")
print(f"  flux in, out = {loss_J_in:.5f}, {loss_J_out:.5f} nm^-2 s^-1")
print(f"Deprotection rate constant = {deprotection_rate:.2f} nm^3/s")
print(f"  ln(D) rise at full deprotection = {deprotection_sensitivity:.1f}")
print(f"  deprotected fraction at faces = {deprotected_fraction(c_left):.3f}, "
      f"{deprotected_fraction(c_right):.3f}")
print(f"  largest c shift = {changed_shift:.5f} nm^-3")
print(f"  flux / ideal flux = {changed_flux_ratio:.3f}")
print(f"Diffusion activation energy = {activation_energy:.1f} eV")
print(f"  D0 and flux change for +1 K = {100 * thermal_change:.2f} %")
print(f"Mean acid spacing at faces = {c_left**(-1/3):.2f}, "
      f"{c_right**(-1/3):.2f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
Film thickness L = 20.0 nm
D0 = 1.00 nm^2/s; b = 10.0 nm^3
Face concentrations = 0.200, 0.050 nm^-3
Bake = 60 s at 373 K
exp(bc) at faces = 7.3891, 1.6487 (no unit)
x(nm)  exp(bc)  D(nm^2/s)  c(nm^-3)  straight c  solved c
  0.0   7.3891    7.3891   0.20000   0.20000   0.20000
  5.0   5.9540    5.9540   0.17841   0.16250   0.17841
 10.0   4.5189    4.5189   0.15083   0.12500   0.15083
 15.0   3.0838    3.0838   0.11262   0.08750   0.11262
 20.0   1.6487    1.6487   0.05000   0.05000   0.05000
Flux, formula = 0.028702 nm^-2 s^-1
Flux, solved equation = 0.028702 nm^-2 s^-1
Flux, formula = 2.870e+12 cm^-2 s^-1
Concentration-average D = 3.8269 nm^2/s
Greatest gap above straight line = 0.02729 nm^-3
  at x = 12.411 nm, where c = 0.13421 nm^-3
Largest profile error, formula vs solver = 9.1e-10 nm^-3
Chord gap / span: exp(bc) 3.3e-09, c 0.1819
For D0(1+bc), exp(bc) chord gap / span = 0.1008
Slowest relaxation time = 9.72 s
Relaxation time from simulated decay = 9.73 s
NEGLECTED EFFECTS (rough input sizes)
Finite bake: largest c shift = 0.00047 nm^-3
Outer layers, each = 100 nm, well mixed
  faces after bake = 0.1765, 0.0578 nm^-3
  largest c shift = 0.02345 nm^-3
  mean flux / ideal flux = 0.7075
  chord gap / span: exp(bc) 0.0080, c 0.1507
Acid loss rate = 0.0020 s^-1
  largest c shift = 0.00348 nm^-3
  flux in, out = 0.03199, 0.02636 nm^-2 s^-1
Deprotection rate constant = 0.25 nm^3/s
  ln(D) rise at full deprotection = 1.0
  deprotected fraction at faces = 0.950, 0.528
  largest c shift = 0.00679 nm^-3
  flux / ideal flux = 2.367
Diffusion activation energy = 1.0 eV
  D0 and flux change for +1 K = 8.67 %
Mean acid spacing at faces = 1.71, 2.71 nm
ALL CHECKS PASSED
```
